**Scharfetter-Gummel sheet current at equilibrium on an irregular mesh**

The program examines the edge current J = (qμV_T/h)[B(u)N_right − B(−u)N_left], with B(u) = u/(e^u − 1), sheet density N, edge length h, mobility μ, thermal voltage V_T and u the change of the layer potential Ψ/V_T along the edge. It asserts that the edge formula agrees with direct integration of the transport equation, and that the vertical electrostatics agrees with a depth-resolved Poisson solution. It also asserts that equilibrium currents vanish to rounding, that end densities alone recover equilibrium, and that the mesh error under bias is second order. The equilibrium residue is 3.3e-15 of the one-way flux in double precision and 2.9e-48 with 50 digits; the quasi-Fermi form gives a literal zero for equal stored potentials. At 1 mV drain bias the 20-edge current is −0.0483 nA/µm, 1.7% larger in magnitude than the continuum value for the same frozen potential. With equilibrium end densities, central differences give a false current of 0.18 nA/µm, and using the surface potential in place of Ψ gives 0.23 nA/µm. The output also sizes lateral curvature, degeneracy, confinement, oxide field, tunnelling and operation at 85 °C.

## Numerical verification

```python
"""
Result under test: the Scharfetter-Gummel (SG) sheet current on a mesh edge,
    J = (q mu VT / h) [B(u) N_right - B(-u) N_left],  B(u) = u/(exp(u)-1),
vanishes on every edge of any mesh exactly when the electron quasi-Fermi
potential phi is the same at all nodes.
N: electron sheet density (cm^-2); h: edge length; VT = kT/q; mu: mobility;
u = change of Psi/VT over the edge; Psi = VT ln(integral over depth of
(exp(psi/VT)-1)) + constant; psi: potential relative to the silicon bulk.
Positive J is conventional current along +x, from source to drain.
The channel is Si under SiO2 with trapped electrons toward the drain.
Lengths along x are in nm, other lengths in cm unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import solve_banded
from scipy.special import ai_zeros

Q = sc.e
TEMP = 300.0
VT = sc.k * TEMP / Q
EPS0 = sc.epsilon_0 / 100.0               # F/cm
EPS_SI, EPS_OX = 11.7 * EPS0, 3.9 * EPS0
T_OX_NM = 5.0
COX = EPS_OX / (T_OX_NM * 1e-7)           # F/cm^2
DOPING, NI_300, GAP = 1e17, 1e10, 1.12    # cm^-3, cm^-3, eV
GATE = 1.2                                # gate minus undamaged flat band, V
TRAPPED = 1e12                            # cm^-2
LENGTH, CENTRE, SPREAD = 2000.0, 1200.0, 100.0
MOBILITY = 300.0                          # cm^2/Vs
BIAS = 1e-3                               # drain quasi-Fermi potential, V
TO_NA_UM = 1e5                            # A/cm to nA/um
NODES, WEIGHTS = np.polynomial.legendre.leggauss(120)


def trapped_charge(x):
    """Oxide charge at the interface, C/cm^2 (negative: electrons)."""
    return -Q * TRAPPED / (1 + np.exp(-(np.asarray(x) - CENTRE) / SPREAD))


def layer(x, phi=0.0, temperature=TEMP):
    """Surface potential / VT, surface field (V/cm), electron sheet density."""
    vt = sc.k * temperature / Q
    ni = NI_300 * (temperature / 300)**1.5 * np.exp(
        -GAP / 2 * (1 / vt - Q / (sc.k * 300)))
    x = np.atleast_1d(np.asarray(x, float))
    electron = (ni / DOPING)**2 * np.exp(-phi / vt) * np.ones_like(x)

    def field(v, e):
        return np.sqrt(2 * Q * DOPING * vt / EPS_SI
                       * (np.expm1(-v) + v + e * (np.expm1(v) - v)))

    drive = GATE + trapped_charge(x) / COX
    low, high = np.zeros_like(x), 60 * np.ones_like(x)
    for _ in range(65):
        mid = (low + high) / 2
        above = vt * mid + EPS_SI * field(mid, electron) / COX > drive
        high = np.where(above, mid, high)
        low = np.where(above, low, mid)
    vs = (low + high) / 2
    v = vs[:, None] * (NODES + 1) / 2
    e = electron[:, None]
    integrand = e * DOPING * np.expm1(v) * vt / field(v, e)
    return vs, field(vs, electron), vs / 2 * (integrand @ WEIGHTS)


def depth_solution(x):
    """Finite-volume Poisson solution in depth: v(z), electrons per cell."""
    t = np.linspace(0, 1, 2501)
    z = 400e-7 * np.expm1(5 * t) / np.expm1(5)
    h = np.diff(z)
    cell = np.r_[h[0] / 2, (h[1:] + h[:-1]) / 2]
    ratio = (NI_300 / DOPING)**2
    v = 30 * np.maximum(1 - z[:-1] / 100e-7, 0)**2
    link = EPS_SI * VT / h
    for _ in range(200):
        flow = link * (np.r_[v[1:], 0.0] - v)
        res = flow + Q * DOPING * cell * (np.expm1(-v) - ratio * np.expm1(v))
        res[1:] -= flow[:-1]
        res[0] += COX * (GATE - VT * v[0]) + trapped_charge(x)
        diag = -link - Q * DOPING * cell * (np.exp(-v) + ratio * np.exp(v))
        diag[1:] -= link[:-1]
        diag[0] -= COX * VT
        band = np.zeros((3, len(v)))
        band[0, 1:], band[1], band[2, :-1] = link[:-1], diag, link[:-1]
        step = np.clip(solve_banded((1, 1), band, -res), -1, 1)
        v = v + step
        if np.max(np.abs(step)) < 1e-8:
            return v, ratio * DOPING * np.expm1(v) * cell
    raise AssertionError("depth solution did not converge")


def bernoulli(u):
    u = np.asarray(u, float)
    small = np.abs(u) < 1e-12
    safe = np.where(small, 1.0, u)
    return np.where(small, 1 - u / 2, safe / np.expm1(safe))


def solve_density(x, a, b, left, right):
    """Solve equal (a N_right - b N_left)/h on all edges; return N and flux."""
    h = np.diff(x) * 1e-7
    g, c = a / h, b / h
    band = np.zeros((3, len(x) - 2))
    band[0, 1:] = g[1:-1]
    band[1] = -(c[1:] + g[:-1])
    band[2, :-1] = c[1:-1]
    rhs = np.zeros(len(x) - 2)
    rhs[0] -= c[0] * left
    rhs[-1] -= g[-1] * right
    n = np.r_[left, solve_banded((1, 1), band, rhs), right]
    return n, g * n[1:] - c * n[:-1]


def refine(x):
    return np.sort(np.r_[x, (x[1:] + x[:-1]) / 2])


SCALE = Q * MOBILITY * VT * TO_NA_UM

# Irregular mesh, finer where the trapped charge changes.
fine = np.linspace(0, LENGTH, 4001)
target = 30 + 170 * (1 - np.exp(-((fine - CENTRE) / 350)**2))
count = np.r_[0, np.cumsum((1 / target[1:] + 1 / target[:-1]) / 2)]
count /= count[-1]
EDGES = 20
position = np.linspace(0, 1, EDGES + 1)
rng = np.random.default_rng(4)
position[1:-1] += 0.35 / EDGES * rng.uniform(-1, 1, EDGES - 1)
mesh = np.interp(position, count, fine)
spacing = np.diff(mesh)
assert spacing.min() > 0 and spacing.max() / spacing.min() > 3

vs, surface_field, n_eq = layer(mesh)
psi = np.log(n_eq)                       # Psi/VT, additive constant dropped
u = np.diff(psi)

# Vertical electrostatics against the depth-resolved solution.
depth_error = 0.0
for place in (0.0, 1100.0, LENGTH):
    v_z, cells = depth_solution(place)
    v_ref, _, n_ref = layer(place)
    assert abs(v_z[0] - v_ref[0]) < 2e-3
    depth_error = max(depth_error, abs(cells.sum() / n_ref[0] - 1))
assert depth_error < 2e-3

# Density-weighted lateral potential change equals the change of Psi.
v_a, _ = depth_solution(1090.0)
v_b, _ = depth_solution(1110.0)
_, cells = depth_solution(1100.0)
weighted = np.sum(cells * (v_b - v_a)) / cells.sum()
va, _, na = layer(1090.0)
vb, _, nb = layer(1110.0)
psi_change = np.log(nb[0] / na[0])
surface_change = vb[0] - va[0]
assert abs(weighted / psi_change - 1) < 3e-3
assert abs(surface_change / psi_change - 1) > 5e-3

# Edge formula against direct integration of N' = J + u N on a unit edge.
for u_test, n0, n1 in ((-1.7, 1.0, 0.4), (2.3, 0.2, 1.1)):
    j_test = bernoulli(u_test) * n1 - bernoulli(-u_test) * n0
    path = solve_ivp(lambda s, n: j_test + u_test * n, (0, 1), [n0],
                     rtol=1e-10, atol=1e-12)
    assert abs(path.y[0, -1] - n1) < 1e-7

# Equilibrium: density form in double precision and with 50 digits.
a_sg, b_sg = bernoulli(u), bernoulli(-u)
edge_flux = (a_sg * n_eq[1:] - b_sg * n_eq[:-1]) / (spacing * 1e-7)
one_way = b_sg * n_eq[:-1] / (spacing * 1e-7)
residue = np.max(np.abs(edge_flux / one_way))
assert residue < 1e-13
mp.mp.dps = 50
residue_mp = mp.mpf(0)
for p_left, p_right in zip(psi[:-1], psi[1:]):
    p_left, p_right = mp.mpf(float(p_left)), mp.mpf(float(p_right))
    d = p_right - p_left
    forward = d / (mp.exp(d) - 1) * mp.exp(p_right)
    backward = -d / (mp.exp(-d) - 1) * mp.exp(p_left)
    residue_mp = max(residue_mp, abs(forward / backward - 1))
assert residue_mp < mp.mpf(10)**(-45)

# End values alone must bring back equilibrium, for any edge mobilities.
random_mu = rng.uniform(0.3, 3.0, EDGES)
n_back, flux_back = solve_density(mesh, a_sg * random_mu, b_sg * random_mu,
                                  n_eq[0], n_eq[-1])
recovery = np.max(np.abs(n_back / n_eq - 1))
assert recovery < 1e-11
assert np.max(np.abs(flux_back) / (one_way * random_mu)) < 1e-11


def quasi_fermi_flux(phi, density):
    return (b_sg * density[:-1] * np.expm1((phi[:-1] - phi[1:]) / VT)
            / (spacing * 1e-7))


literal = quasi_fermi_flux(np.full(EDGES + 1, 0.3), n_eq)
assert np.all(literal == 0.0)

# Bias with frozen Psi; the two flux forms must agree.
n_bias, flux_bias = solve_density(mesh, a_sg, b_sg, n_eq[0],
                                  n_eq[-1] * np.exp(-BIAS / VT))
phi_bias = VT * (psi - np.log(n_bias))
assert np.allclose(quasi_fermi_flux(phi_bias, n_bias), flux_bias[-1],
                   rtol=1e-6, atol=0)
j_bias = SCALE * flux_bias[-1]

# Continuum reference from quadrature, and second-order convergence.
vs_f, field_f, n_f = layer(fine)
resistance = simpson(1 / n_f, x=fine * 1e-7)
conductance = Q * MOBILITY / resistance * TO_NA_UM       # nA/um per V
j_exact = SCALE * np.expm1(-BIAS / VT) / resistance
errors, level = [], mesh
for _ in range(4):
    n_l = layer(level)[2]
    d = np.diff(np.log(n_l))
    _, f = solve_density(level, bernoulli(d), bernoulli(-d), n_l[0],
                         n_l[-1] * np.exp(-BIAS / VT))
    errors.append(SCALE * f[-1] / j_exact - 1)
    finest, level = level, refine(level)
assert 3.5 < errors[2] / errors[3] < 4.5


def self_consistent(x, voltage):
    """Alternate vertical electrostatics and SG continuity."""
    phi, old = voltage * x / LENGTH, 0.0
    for _ in range(40):
        n = layer(x, phi)[2]
        p = np.log(n) + phi / VT
        d = np.diff(p)
        n_new, f = solve_density(x, bernoulli(d), bernoulli(-d), n[0], n[-1])
        phi = VT * (p - np.log(n_new))
        phi[0], phi[-1] = 0.0, voltage
        if abs(f[-1] - old) < 1e-8 * abs(f[-1]):
            return SCALE * f[-1]
        old = f[-1]
    raise AssertionError("self-consistent loop did not converge")


j_plus, j_minus = self_consistent(finest, BIAS), self_consistent(finest, -BIAS)
g_loop = (j_minus - j_plus) / (2 * BIAS)
assert abs(g_loop / conductance - 1) < 2e-3


# Two faulty alternatives with equilibrium end densities.
def false_currents(x):
    v, _, n = layer(x)
    d, ds = np.diff(np.log(n)), np.diff(v)
    _, fc = solve_density(x, 1 - d / 2, 1 + d / 2, n[0], n[-1])
    _, fs = solve_density(x, bernoulli(ds), bernoulli(-ds), n[0], n[-1])
    emf = -VT * np.sum(np.log((1 + d / 2) / (1 - d / 2)) - d)
    return SCALE * fc[-1], SCALE * fs[-1], emf, -VT * np.sum(d**3) / 12


j_central, j_surface, emf_central, emf_cubic = false_currents(mesh)
jc2, js2, emf2, cubic2 = false_currents(refine(mesh))
assert abs(jc2 / (conductance * emf2) - 1) < 0.1
assert abs(cubic2 / emf2 - 1) < 0.1
js_exact = SCALE * (n_f[-1] * np.exp(-vs_f[-1]) - n_f[0] * np.exp(-vs_f[0])
                    ) / simpson(np.exp(-vs_f), x=fine * 1e-7)
assert abs(js2 / js_exact - 1) < 0.03

# Size of neglected effects.
x_cm = fine * 1e-7
curvature = np.gradient(np.gradient(VT * vs_f, x_cm), x_cm)
width = np.sqrt(2 * EPS_SI * VT * vs_f / (Q * DOPING))
lateral_ratio = np.max(np.abs(EPS_SI * curvature)) / (Q * DOPING)
lateral_shift = np.max(np.abs(EPS_SI * curvature * width
                              / (COX + EPS_SI / width)))

M_L, M_T = 0.92, 0.19                    # rough silicon masses / electron mass
KT = sc.k * TEMP
per_valley = 2 * (2 * np.pi * (M_L * M_T**2)**(1 / 3) * sc.m_e * KT
                  / sc.h**2)**1.5        # m^-3
band_density = 6 * per_valley * 1e-6
n_surface = NI_300**2 / DOPING * np.exp(vs[0])
filling = n_surface / band_density
fermi = 2 / np.sqrt(np.pi) * quad(
    lambda e: np.sqrt(e) / (1 + np.exp(e) / filling), 0, 40)[0]
assert abs(fermi / filling - (1 - filling / np.sqrt(8))) < filling**2
degeneracy_shift = VT * np.log(fermi / filling)

index = np.arange(1, 601)
tt = 3 * np.pi * (4 * index - 1) / 8
airy = tt**(2 / 3) * (1 + 5 / (48 * tt**2))
assert np.allclose(airy[:5], -ai_zeros(5)[0], rtol=1e-3)


def quantum_ratio(field_v_m):
    """Quantum over classical sheet density in a triangular well."""
    quantum = 0.0
    for valleys, m_z, m_plane in ((2, M_L, M_T), (4, M_T, np.sqrt(M_L * M_T))):
        levels = airy * ((sc.hbar * Q * field_v_m)**2
                         / (2 * m_z * sc.m_e))**(1 / 3)
        quantum += (valleys * m_plane * sc.m_e * KT / (np.pi * sc.hbar**2)
                    * np.exp(-levels / KT).sum())
    return quantum / (6 * per_valley * KT / (Q * field_v_m))


wave = [sc.h / np.sqrt(2 * np.pi * m * sc.m_e * KT) for m in (M_L, M_T)]
missing = (wave[0] + 2 * wave[1]) / 12
assert abs(quantum_ratio(1e6) - (1 - missing * Q * 1e6 / KT)) < 0.015
quantum_shift = [VT * np.log(quantum_ratio(100 * f))
                 for f in (surface_field[0], surface_field[-1])]

oxide_field = EPS_SI * surface_field[0] / EPS_OX
# At the damaged end the trapped charge adds to the oxide displacement.
oxide_field_drain = (GATE - VT * vs[-1]) / (T_OX_NM * 1e-7)
barrier = 3.1 - oxide_field * T_OX_NM * 1e-7 / 2        # rough, eV
decay = np.sqrt(2 * 0.42 * sc.m_e * Q * barrier) / sc.hbar
transmission = np.exp(-2 * decay * T_OX_NM * 1e-9)
leak = Q * n_eq[0] * 1e13 * transmission * LENGTH * 1e-7 * TO_NA_UM
hot = 358.15
hot_gain = resistance / simpson(1 / layer(fine, 0.0, hot)[2], x=x_cm)


def say(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


say("temperature", TEMP, "K")
say("thermal voltage VT", 1e3 * VT, "mV", ".3f")
say("oxide thickness", T_OX_NM, "nm")
say("oxide capacitance", COX * 1e6, "uF/cm2")
say("acceptor doping", DOPING, "cm^-3")
say("intrinsic density", NI_300, "cm^-3")
say("gate voltage above flat band", GATE, "V")
say("trapped electrons, full damage", TRAPPED, "cm^-2")
say("threshold shift, full damage", Q * TRAPPED / COX, "V")
say("channel length", LENGTH, "nm")
say("damage centre", CENTRE, "nm")
say("damage logistic scale", SPREAD, "nm")
say("mobility", MOBILITY, "cm2/Vs")
print(f"mesh: {EDGES} edges, h {spacing.min():.2f} to {spacing.max():.2f} nm")
print(f"surface potential source, drain: {VT*vs[0]:.4f}, {VT*vs[-1]:.4f} V")
print(f"sheet density source, drain: {n_eq[0]:.4e}, {n_eq[-1]:.4e} cm^-2")
say("largest depth-solver density mismatch", depth_error, "", ".1e")
print(f"change 1090-1110 nm / VT: Psi {psi_change:.5f}, "
      f"weighted {weighted:.5f}, surface {surface_change:.5f}")
k = int(np.argmax(np.abs(u)))
print(f"worked edge: x {mesh[k]:.2f} to {mesh[k+1]:.2f} nm")
say("worked edge u", u[k], "", ".6f")
print(f"worked edge B(u), B(-u): {a_sg[k]:.6f}, {b_sg[k]:.6f}")
print(f"worked edge N left, right: {n_eq[k]:.6e}, {n_eq[k+1]:.6e} cm^-2")
print(f"worked edge products right, left: {a_sg[k]*n_eq[k+1]:.6e}, "
      f"{b_sg[k]*n_eq[k]:.6e} cm^-2")
say("equilibrium residue / one-way flux, double", residue, "", ".1e")
print("same residue, 50 digits:", mp.nstr(residue_mp, 2))
say("largest equilibrium edge current",
    SCALE * np.max(np.abs(edge_flux)), "nA/um", ".1e")
say("largest quasi-Fermi-form edge current",
    SCALE * np.max(np.abs(literal)), "nA/um", ".1f")
say("density recovery error from end values", recovery, "", ".1e")
say("drain bias", 1e3 * BIAS, "mV")
say("SG current, 20 edges", j_bias, "nA/um", ".5f")
say("continuum current, frozen Psi", j_exact, "nA/um", ".5f")
say("self-consistent current, 160 edges", j_plus, "nA/um", ".5f")
say("linear conductance", conductance / 1e3, "uS/um", ".5f")
say("loop conductance", g_loop / 1e3, "uS/um", ".5f")
for number, err in zip((20, 40, 80, 160), errors):
    say(f"relative mesh error, {number} edges", 100 * err, "%", ".4f")
say("false current, central differences", j_central, "nA/um")
say("false voltage, central differences", 1e3 * emf_central, "mV")
say("its cubic estimate", 1e3 * emf_cubic, "mV")
say("false current, surface potential used", j_surface, "nA/um")
say("lateral curvature / doping charge", 100 * lateral_ratio, "%", ".2f")
say("lateral potential shift, estimate", 1e3 * lateral_shift, "mV", ".2f")
say("surface electron density, source", n_surface, "cm^-3", ".3e")
say("degeneracy shift, source", 1e3 * degeneracy_shift, "mV", ".3f")
print(f"confinement shift source, drain: {1e3*quantum_shift[0]:.1f}, "
      f"{1e3*quantum_shift[1]:.1f} mV")
print(f"oxide field source, drain: {oxide_field/1e6:.3f}, "
      f"{oxide_field_drain/1e6:.3f} MV/cm")
say("gate tunnelling, rough", leak, "nA/um", ".0e")
say("conductance factor at 358.15 K, same mobility", hot_gain, "", ".3f")
print("done: every assertion held")
```

Output:

```
temperature: 300 K
thermal voltage VT: 25.852 mV
oxide thickness: 5 nm
oxide capacitance: 0.6906 uF/cm2
acceptor doping: 1e+17 cm^-3
intrinsic density: 1e+10 cm^-3
gate voltage above flat band: 1.2 V
trapped electrons, full damage: 1e+12 cm^-2
threshold shift, full damage: 0.232 V
channel length: 2000 nm
damage centre: 1200 nm
damage logistic scale: 100 nm
mobility: 300 cm2/Vs
mesh: 20 edges, h 20.55 to 251.64 nm
surface potential source, drain: 0.9033, 0.7443 V
sheet density source, drain: 2.1670e+11, 5.6438e+08 cm^-2
largest depth-solver density mismatch: 7.5e-07
change 1090-1110 nm / VT: Psi -0.18405, weighted -0.18405, surface -0.19376
worked edge: x 1257.72 to 1304.44 nm
worked edge u: -0.727394
worked edge B(u), B(-u): 1.407405, 0.680011
worked edge N left, right: 8.288111e+09, 4.004537e+09 cm^-2
worked edge products right, left: 5.636005e+09, 5.636005e+09 cm^-2
equilibrium residue / one-way flux, double: 3.3e-15
same residue, 50 digits: 2.9e-48
largest equilibrium edge current: 1.3e-11 nA/um
largest quasi-Fermi-form edge current: 0.0 nA/um
density recovery error from end values: 3.0e-15
drain bias: 1 mV
SG current, 20 edges: -0.04827 nA/um
continuum current, frozen Psi: -0.04746 nA/um
self-consistent current, 160 edges: -0.04747 nA/um
linear conductance: 0.04838 uS/um
loop conductance: 0.04840 uS/um
relative mesh error, 20 edges: 1.7237 %
relative mesh error, 40 edges: 0.4294 %
relative mesh error, 80 edges: 0.1073 %
relative mesh error, 160 edges: 0.0268 %
false current, central differences: 0.1845 nA/um
false voltage, central differences: 4.061 mV
its cubic estimate: 3.812 mV
false current, surface potential used: 0.2313 nA/um
lateral curvature / doping charge: 1.37 %
lateral potential shift, estimate: 2.96 mV
surface electron density, source: 1.497e+18 cm^-3
degeneracy shift, source: -0.489 mV
confinement shift source, drain: -35.3, -27.4 mV
oxide field source, drain: 0.593, 0.911 MV/cm
gate tunnelling, rough: 1e-18 nA/um
conductance factor at 358.15 K, same mobility: 18.345
done: every assertion held
```
